# Electronic formation free energy of a defect in a metal: a program that tests the result

```python
"""
Result under test: to leading order in kT, the electronic formation free energy of
a defect in a metal is
    F_el(T) = -(pi^2/6) (kT)^2 * excess,
excess = D_defect(own Fermi level) - x * D_bulk(own Fermi level), where D is the
density of states with both spins and x scales the bulk cell to the same atoms.
Symbols: kT thermal energy, mu chemical potential, G local Green function of a
bulk orbital, Z extra electrons brought by the defect, DeltaN electrons that the
defect potential holds at the bulk Fermi level.
Ring models use the hopping as energy unit; the vacancy model uses eV.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, newton
from scipy.special import expit

pi = np.pi
SOMMERFELD = pi**2 / 6
gl_x, gl_w = np.polynomial.legendre.leggauss(600)


def softplus(y):
    return np.logaddexp(0.0, y)


# ---------- kernel moments by quadrature ----------
area = 2 * quad(lambda y: np.log1p(np.exp(-y)), 0, 60)[0]
second = quad(lambda y: y**2 * np.log1p(np.exp(-y)), 0, 60)[0]
assert abs(area - pi**2 / 6) < 1e-8
assert abs(second - 7 * pi**4 / 360) < 1e-8
print(f"kernel area {area:.6f}, half second moment {second:.6f} (no unit)")

# ---------- fixed electron number: band D = sqrt(energy), Fermi energy 1 ----------
t_free = 0.03
x_top = np.sqrt(1 + 40 * t_free)
x_free = 0.5 * x_top * (gl_x + 1)
w_free = 0.5 * x_top * gl_w * 2 * x_free**2      # energy = x^2
n_free = 2 / 3
mu_free = brentq(lambda m: w_free @ expit((m - x_free**2) / t_free) - n_free,
                 0.5, 1.5, xtol=1e-14)
f_free = -t_free * (w_free @ softplus((mu_free - x_free**2) / t_free)) + mu_free * n_free
quartic_num = (f_free - 0.4 + SOMMERFELD * t_free**2) / t_free**4
d1, d2 = 0.5, -0.25                            # D' and D'' at the Fermi energy, D = 1
quartic_formula = -7 * pi**4 / 360 * d2 + pi**4 / 72 * d1**2
assert abs(quartic_num / quartic_formula - 1) < 0.05   # next order is O(kT^2)
print(f"free-electron band, kT/E_F = {t_free}: mu/E_F = {mu_free:.6f}")
print(f"  T^4 coefficient: numerical {quartic_num:.4f}, formula {quartic_formula:.4f}")

# ---------- ring of sites with one altered site ----------
n_sites = 600
n_el = 0.6 * n_sites
e_fermi = -2 * np.cos(0.3 * pi)
s_f = np.sqrt(4 - e_fermi**2)


@lru_cache(maxsize=None)
def ring_spectrum(site_shift):
    h = np.zeros((n_sites, n_sites))
    i = np.arange(n_sites)
    h[i, (i + 1) % n_sites] = -1.0
    h[(i + 1) % n_sites, i] = -1.0
    h[0, 0] = site_shift
    levels, vectors = eigh(h)
    return levels, vectors[0]**2


def canonical(levels, number, kt):
    """Free energy and chemical potential at fixed mean electron number, two spins."""
    mu = brentq(lambda m: 2 * expit((m - levels) / kt).sum() - number,
                levels[0] - 1, levels[-1] + 1, xtol=1e-14)
    return -2 * kt * softplus((mu - levels) / kt).sum() + mu * number, mu


def ring_formula(u, z):
    """Common-level DOS change, DeltaN and own-level excess for the dilute defect."""
    d_rho = -(2 / pi) * u * e_fermi / (s_f * (s_f**2 + u**2))
    d_n = -(2 / pi) * np.arctan(u / s_f)
    return d_rho, d_n, d_rho + e_fermi / s_f**2 * (z - d_n)


def ring_excess(u, z, t1, t2):
    bulk, defect = ring_spectrum(0.0)[0], ring_spectrum(u)[0]
    diff = [canonical(defect, n_el + z, t)[0] - canonical(bulk, n_el, t)[0]
            for t in (t1, t2)]
    return -(diff[1] - diff[0]) / (SOMMERFELD * (t2**2 - t1**2))


u_ring = 1.0
rho_common, delta_n, excess_fixed = ring_formula(u_ring, 0.0)
num_fixed = ring_excess(u_ring, 0.0, 0.015, 0.025)
num_neutral = ring_excess(u_ring, delta_n, 0.015, 0.025)
# tolerance covers O(1/sites) and O(kT^2) remainders
assert abs(num_fixed - excess_fixed) < 0.004
assert abs(num_neutral - rho_common) < 0.004
assert abs(num_fixed - rho_common) > 0.1
print(f"ring: {n_sites} sites, {n_el:.0f} electrons, site shift {u_ring} hopping")
print(f"  Fermi level {e_fermi:.4f} hopping, DeltaN = {delta_n:.4f} electrons")
print(f"  common-level DOS change {rho_common:.4f} per hopping")
print(f"  Z = 0: excess from free energy {num_fixed:.4f}, formula {excess_fixed:.4f}")
print(f"  Z = DeltaN (neutral): excess from free energy {num_neutral:.4f}")

# ---------- kT below the level spacing ----------
bulk_levels = ring_spectrum(0.0)[0]
spacing = s_f * 2 * pi / n_sites
cold = canonical(bulk_levels, n_el, 0.001)[0] - canonical(bulk_levels, n_el, 0.0005)[0]
d_bulk_ring = n_sites * 2 / (pi * s_f)
cold_ratio = cold / (-SOMMERFELD * d_bulk_ring * (0.001**2 - 0.0005**2))
warm = canonical(bulk_levels, n_el, 0.025)[0] - canonical(bulk_levels, n_el, 0.015)[0]
warm_ratio = warm / (-SOMMERFELD * d_bulk_ring * (0.025**2 - 0.015**2))
assert abs(cold_ratio - 1) > 0.5 and abs(warm_ratio - 1) < 0.01
print(f"  level spacing {spacing:.4f} hopping; free energy change / T^2 law:")
print(f"  kT 0.0005 to 0.001: {cold_ratio:.2f}; kT 0.015 to 0.025: {warm_ratio:.4f}")

# ---------- self-consistent site potential: freezing it costs order T^4 ----------
u_bare, j_int, n_ref = 3.0, 2.0, 0.6


def site_density(u, kt):
    levels, weight = ring_spectrum(float(u))
    mu = canonical(levels, n_el, kt)[1]
    return 2 * (weight @ expit((mu - levels) / kt))


def total_free(u, kt):
    """Level free energy with the interaction's double counting removed."""
    n_in = n_ref + (u - u_bare) / j_int
    return (canonical(ring_spectrum(float(u))[0], n_el, kt)[0]
            - j_int * (n_in - n_ref) * n_in + 0.5 * j_int * (n_in - n_ref)**2)


temps = (0.015, 0.03, 0.06)
u_sc, guess = [], 2.2
for kt in temps:
    guess = float(newton(lambda u: u - u_bare - j_int * (site_density(u, kt) - n_ref),
                         guess, x1=guess + 0.01, tol=1e-10))
    u_sc.append(guess)
gaps = [total_free(u_sc[0], temps[i]) - total_free(u_sc[i], temps[i]) for i in (1, 2)]
gap_ratio = gaps[1] / gaps[0]
quartic_ratio = ((temps[2]**2 - temps[0]**2) / (temps[1]**2 - temps[0]**2))**2
assert 0.65 * quartic_ratio < gap_ratio < 1.4 * quartic_ratio   # a T^2 error gives 5
sc_diff = [total_free(u_sc[i], temps[i]) - canonical(bulk_levels, n_el, temps[i])[0]
           for i in (0, 1)]
sc_excess = -(sc_diff[1] - sc_diff[0]) / (SOMMERFELD * (temps[1]**2 - temps[0]**2))
sc_formula = ring_formula(u_sc[0], 0.0)[2]
assert abs(sc_excess - sc_formula) < 0.008
print(f"self-consistent site: bare shift {u_bare}, interaction {j_int} hopping")
print(f"  screened shift {u_sc[0]:.5f} at kT {temps[0]}, {u_sc[2]:.5f} at kT {temps[2]}")
print(f"  frozen-potential error {gaps[0]:.2e} at kT {temps[1]}, {gaps[1]:.2e} at {temps[2]}")
print(f"  error ratio {gap_ratio:.1f}; leading-order theory {quartic_ratio:.1f}")
print(f"  excess from free energy {sc_excess:.4f}, formula {sc_formula:.4f} per hopping")

# ---------- vacancy in a half-filled d band with a pseudogap (eV) ----------
half_width, dip_width, dip_floor, n_orb = 5.0, 1.5, 0.3, 10
q_dip = (1 - dip_floor) * dip_width**2
kappa = np.sqrt(half_width**2 + dip_width**2) / dip_width
c_norm = 1 / (pi * (half_width**2 / 2 - q_dip * (kappa - 1)))


def rho_orbital(energy):
    return (c_norm * np.sqrt(np.maximum(half_width**2 - energy**2, 0))
            * (1 - q_dip / (energy**2 + dip_width**2)))


def green(z):
    """Local Green function and its energy derivative."""
    z = np.asarray(z, dtype=complex)
    root = np.sqrt(z - half_width) * np.sqrt(z + half_width)
    slope = z / root
    den = z**2 + dip_width**2
    g = c_norm * pi * (z - root - q_dip * (kappa * z - root) / den)
    dg = c_norm * pi * (1 - slope - q_dip * (kappa - slope) / den
                        + 2 * z * q_dip * (kappa * z - root) / den**2)
    return g, dg


def vacancy_excess(z):
    g, dg = green(z)
    return -(n_orb / pi) * np.imag(dg / g + g)


rho0 = c_norm * half_width * dip_floor
slope0 = c_norm * pi * (1 - q_dip * kappa / dip_width**2)
excess0 = n_orb * (rho0 - slope0 / (pi**2 * rho0))

# explicit chain of orbitals that carries the same local density of states
m_grid, chain_len = 5000, 600
angle = np.arange(1, m_grid + 1) * pi / (m_grid + 1)
nodes = half_width * np.cos(angle)
weights = rho_orbital(nodes) * half_width * np.sin(angle) * pi / (m_grid + 1)
assert abs(weights.sum() - 1) < 1e-8
vec, previous, beta = np.sqrt(weights / weights.sum()), np.zeros(m_grid), 0.0
diag, off = [], []
for _ in range(chain_len):
    new = nodes * vec - beta * previous
    diag.append(vec @ new)
    new = new - diag[-1] * vec
    beta = np.linalg.norm(new)
    off.append(beta)
    previous, vec = vec, new / beta
diag, off = np.array(diag), np.array(off[:-1])
full_levels, full_vectors = eigh_tridiagonal(diag, off)
cut_levels = eigh_tridiagonal(diag[1:], off[1:], eigvals_only=True)
head_weight = full_vectors[0]**2


def chain_free(kt):
    """Vacancy free energy: chain without head, minus chain, plus one bulk atom."""
    return -n_orb * kt * (softplus(-cut_levels / kt).sum()
                          - softplus(-full_levels / kt).sum()
                          + head_weight @ softplus(-full_levels / kt))


th = 0.25 * pi * (gl_x + 1)
e_quad = half_width * np.cos(th)
w_quad = 0.25 * pi * gl_w * half_width * np.sin(th) * vacancy_excess(e_quad)


def full_integral(kt):
    return -2 * kt * (w_quad @ np.log1p(np.exp(-e_quad / kt)))


k_ev = k_B / e_charge
chain_change = chain_free(3000 * k_ev) - chain_free(1000 * k_ev)
integral_change = full_integral(3000 * k_ev) - full_integral(1000 * k_ev)
assert abs(chain_change - integral_change) < 1e-6
chain_excess = -(chain_free(0.05) - chain_free(0.03)) / (SOMMERFELD * (0.05**2 - 0.03**2))
assert abs(chain_excess / excess0 - 1) < 0.04       # O(kT^2) remainder
step = 0.02
curvature = float(vacancy_excess(step) - 2 * vacancy_excess(0.0)
                  + vacancy_excess(-step)) / step**2
kt300 = 300 * k_ev
ratio300 = full_integral(kt300) / (-SOMMERFELD * kt300**2 * excess0)
assert abs(ratio300 - 1 - 7 * pi**2 / 60 * kt300**2 * curvature / excess0) < 3e-4
print(f"vacancy model: half-width {half_width} eV, dip width {dip_width} eV, floor {dip_floor}")
print(f"  C = {c_norm:.6f} eV^-2, kappa = {kappa:.4f}, G'(0) = {slope0:.5f} eV^-2")
print(f"  bulk DOS at E_F {n_orb * rho0:.4f} per eV per atom")
print(f"  vacancy excess DOS {excess0:.4f} per eV; chain at kT 0.03-0.05 eV: {chain_excess:.4f}")
no_dip = n_orb / (pi * half_width)
assert slope0 < 0 and excess0 > no_dip
print(f"  excess without pseudogap {no_dip:.4f} per eV")
print(f"  curvature of excess {curvature:.3f} per eV^3")
print(f"  F(3000 K)-F(1000 K): chain {chain_change:.6f} eV, integral {integral_change:.6f} eV")
for temp in (1000, 2000, 3000):
    kt = temp * k_ev
    law, full = -SOMMERFELD * kt**2 * excess0, full_integral(kt)
    print(f"  {temp} K: kT {kt:.5f} eV, T^2 law {law:.4f} eV, full integral {full:.4f} eV")
    print(f"    law/full {law / full:.3f}, law entropy {2 * SOMMERFELD * kt * excess0:.3f} k,"
          f" concentration factor (full) {np.exp(-full / kt):.2f}")

# ---------- sizes of neglected effects ----------
coupling, strain = 0.3, 0.015
kt3 = 3000 * k_ev
eta = pi * coupling * kt3
broad = float(vacancy_excess(1j * eta))
print(f"phonon broadening at 3000 K (rough coupling {coupling}): half-width {eta:.3f} eV")
print(f"  broadened excess {broad:.3f} per eV, change {100 * (broad / excess0 - 1):.1f} %")
expanded = excess0 * (1 + strain)**5               # d hopping falls as distance^-5
print(f"expansion (rough linear strain {strain}): excess {expanded:.3f} per eV,"
      f" change {100 * (expanded / excess0 - 1):.1f} %")
n_d = 4.5
level = brentq(lambda x: n_orb * (0.5 + quad(rho_orbital, 0, x)[0]) - n_d, -4, 0)
held = -n_orb * (np.angle(complex(green(level)[0])) + pi) / pi
missing = -n_d - held
log_slope = (rho_orbital(level + 1e-4) - rho_orbital(level - 1e-4)) / (2e-4 * rho_orbital(level))
common = float(vacancy_excess(level))
off_half = common + log_slope * missing
print(f"filling {n_d} d electrons: Fermi level {level:.3f} eV, unscreened charge {missing:.3f} e")
print(f"  excess: common level {common:.3f}, own levels {off_half:.3f} per eV")
print("ALL CHECKS PASSED")
```

It prints:

```
kernel area 1.644934, half second moment 1.894066 (no unit)
free-electron band, kT/E_F = 0.03: mu/E_F = 0.999259
  T^4 coefficient: numerical 0.8141, formula 0.8117
ring: 600 sites, 360 electrons, site shift 1.0 hopping
  Fermi level -1.1756 hopping, DeltaN = -0.3524 electrons
  common-level DOS change 0.1278 per hopping
  Z = 0: excess from free energy -0.0308, formula -0.0304
  Z = DeltaN (neutral): excess from free energy 0.1283
  level spacing 0.0169 hopping; free energy change / T^2 law:
  kT 0.0005 to 0.001: 4.76; kT 0.015 to 0.025: 1.0008
self-consistent site: bare shift 3.0, interaction 2.0 hopping
  screened shift 2.01201 at kT 0.015, 2.01285 at kT 0.06
  frozen-potential error -7.66e-09 at kT 0.03, -2.00e-07 at 0.06
  error ratio 26.1; leading-order theory 25.0
  excess from free energy -0.1170, formula -0.1158 per hopping
vacancy model: half-width 5.0 eV, dip width 1.5 eV, floor 0.3
  C = 0.037039 eV^-2, kappa = 3.4801, G'(0) = -0.16710 eV^-2
  bulk DOS at E_F 0.5556 per eV per atom
  vacancy excess DOS 3.6030 per eV; chain at kT 0.03-0.05 eV: 3.4733
  excess without pseudogap 0.6366 per eV
  curvature of excess -36.784 per eV^3
  F(3000 K)-F(1000 K): chain -0.236992 eV, integral -0.236992 eV
  1000 K: kT 0.08617 eV, T^2 law -0.0440 eV, full integral -0.0410 eV
    law/full 1.074, law entropy 1.021 k, concentration factor (full) 1.61
  2000 K: kT 0.17235 eV, T^2 law -0.1760 eV, full integral -0.1428 eV
    law/full 1.233, law entropy 2.043 k, concentration factor (full) 2.29
  3000 K: kT 0.25852 eV, T^2 law -0.3961 eV, full integral -0.2780 eV
    law/full 1.425, law entropy 3.064 k, concentration factor (full) 2.93
phonon broadening at 3000 K (rough coupling 0.3): half-width 0.244 eV
  broadened excess 2.184 per eV, change -39.4 %
expansion (rough linear strain 0.015): excess 3.881 per eV, change 7.7 %
filling 4.5 d electrons: Fermi level -0.768 eV, unscreened charge 1.499 e
  excess: common level 0.383, own levels -0.580 per eV
ALL CHECKS PASSED
```
